# Maximum wall length of circular domains growing from Poisson nuclei: a numerical check

```python
# Result under test: circular domains that start together from Poisson nuclei of
# areal density N and share one radius r have the mean live wall length per area
#     L(r) = 2 pi N r exp(-pi N r^2),
# with maximum sqrt(2 pi N / e) = 1.52 sqrt(N) at r = 1/sqrt(2 pi N).
# Walls vanish where domains meet. Lengths in um, times in ns, unless named.
# v: wall speed, P: polarization, E: field, tau: mean delay of a nucleus.
import numpy as np
from math import pi, e, sqrt, exp
from scipy.spatial import cKDTree, Voronoi
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.constants import epsilon_0

rng = np.random.default_rng(12345)


def throw_nuclei(density, side):
    return rng.random((rng.poisson(density * side**2), 2)) * side


def circle_offsets(count, r, m):
    angle = 2 * pi * (np.arange(m) + rng.random((count, 1))) / m
    return r * np.stack([np.cos(angle), np.sin(angle)], axis=-1)


def square_offsets(count, r, m):
    s = 4 * (np.arange(m) + rng.random((count, 1))) / m
    k = np.floor(s).astype(int) % 4
    f = 2 * (s - np.floor(s)) - 1
    one = np.ones_like(f)
    x = np.choose(k, [f, one, -f, -one])
    y = np.choose(k, [-one, f, one, -f])
    return r * np.stack([x, y], axis=-1)


def measured_length(nuclei, side, r, square=False, m=12):
    """Live wall per area, from points on each outline (periodic box)."""
    make = square_offsets if square else circle_offsets
    perimeter = 8 * r if square else 2 * pi * r
    pts = (nuclei[:, None, :] + make(len(nuclei), r, m)).reshape(-1, 2) % side
    tree = cKDTree(nuclei, boxsize=side)
    nearest = tree.query(pts, p=np.inf if square else 2)[0]
    return perimeter * len(nuclei) * np.mean(nearest > r - 1e-9) / side**2


def wall_length(r, density):
    return 2 * pi * density * r * np.exp(-pi * density * r**2)


# ---- example parameters (round values, rough regime of PZT films)
N = 4.0              # 1/um^2
v = 5.0e-3           # um/ns, equal to 5 m/s
P = 60.0             # uC/cm^2
thickness = 100.0    # nm
voltage = 2.0        # V
edge = 5.0           # um
r_peak = 1 / sqrt(2 * pi * N)
L_peak = sqrt(2 * pi * N / e)
t_peak = r_peak / v

# ---- maximum of the curve found numerically
best = minimize_scalar(lambda r: -wall_length(r, N), bounds=(0.01, 1.0),
                       method="bounded", options={"xatol": 1e-9})
assert abs(best.x - r_peak) < 1e-5 and abs(-best.fun - L_peak) < 1e-8

# ---- direct measurement on random nuclei
side = 60.0
nuclei = throw_nuclei(N, side)
radii = np.arange(1, 9) * 0.05
measured = np.array([measured_length(nuclei, side, r) for r in radii])
# tolerance: statistical scatter of about 14000 nuclei
assert np.max(np.abs(measured - wall_length(radii, N))) < 0.03 * L_peak
assert abs(radii[np.argmax(measured)] - 0.20) < 1e-9
L_sim = measured_length(nuclei, side, r_peak)
assert abs(L_sim / L_peak - 1) < 0.03

# ---- switched fraction and its growth, from random points
distance = cKDTree(nuclei, boxsize=side).query(rng.random((400000, 2)) * side)[0]
fraction_sim = np.mean(distance < r_peak)
assert abs(fraction_sim - (1 - exp(-0.5))) < 0.015
h = 0.01
for r in (0.12, r_peak, 0.28):
    growth = np.mean(np.abs(distance - r) < h) / (2 * h)
    assert abs(growth / measured_length(nuclei, side, r) - 1) < 0.04
    if r == r_peak:
        growth_peak = growth

# ---- square-root scaling at another density
N_dense = 25.0
dense = throw_nuclei(N_dense, 20.0)
coef_dense = measured_length(dense, 20.0, 1 / sqrt(2 * pi * N_dense)) / sqrt(N_dense)
assert abs(coef_dense / sqrt(2 * pi / e) - 1) < 0.03

# ---- equally oriented square domains
L_square = sqrt(8 * N / e)
L_square_sim = measured_length(nuclei, side, 1 / sqrt(8 * N), square=True)
assert abs(L_square_sim / L_square - 1) < 0.03

# ---- final length if walls stayed where domains meet (cell edges)
cells = Voronoi(nuclei)
ridges = np.array([q for q in cells.ridge_vertices if min(q) >= 0])
a, b = cells.vertices[ridges[:, 0]], cells.vertices[ridges[:, 1]]
middle = (a + b) / 2
inside = np.all((middle > 3) & (middle < side - 3), axis=1)
coef_cells = np.linalg.norm(a - b, axis=1)[inside].sum() / (side - 6)**2 / sqrt(N)
assert abs(coef_cells - 2) < 0.04


# ---- nuclei that start after random delays of mean tau
def delayed_length(t, tau):
    decay = np.exp(-t / tau)
    area = pi * v**2 * (t**2 - 2 * t * tau + 2 * tau**2 - 2 * tau**2 * decay)
    rate = pi * v**2 * (2 * t - 2 * tau + 2 * tau * decay)
    return N * rate / v * np.exp(-N * area)


def delayed_peak(tau):
    res = minimize_scalar(lambda t: -delayed_length(t, tau), bounds=(1.0, 400.0),
                          method="bounded", options={"xatol": 1e-7})
    return res.x, -res.fun


def measured_delayed(t, tau, box=20.0, runs=4, m=12):
    total = 0.0
    for _ in range(runs):
        pos = throw_nuclei(N, box)
        start = rng.exponential(tau, len(pos))
        pos, R = pos[start < t], v * (t - start[start < t])
        phase = rng.random(len(pos))
        for k in range(m):
            ang = 2 * pi * (k + phase) / m
            dx = (pos[:, 0] + R * np.cos(ang))[:, None] - pos[:, 0]
            dy = (pos[:, 1] + R * np.sin(ang))[:, None] - pos[:, 1]
            dx -= box * np.round(dx / box)
            dy -= box * np.round(dy / box)
            live = np.all(dx**2 + dy**2 > (R - 1e-9)**2 * (R > 1e-9), axis=1)
            total += np.sum(2 * pi * R[live]) / m
    return total / (runs * box**2)


tau_short, tau_long = 10.0, 40.0
t_short, L_short = delayed_peak(tau_short)
t_long, L_long = delayed_peak(tau_long)
L_long_sim = measured_delayed(t_long, tau_long)
assert abs(L_long_sim / L_long - 1) < 0.06   # scatter of about 6400 nuclei
assert L_long < L_short < L_peak

# ---- small capacitors: nuclei only under the electrode
cap_radii = np.arange(0.16, 0.29, 0.02)
curves = []
for _ in range(200):
    pos = throw_nuclei(N, edge)
    tree = cKDTree(pos)
    row = []
    for r in cap_radii:
        pts = (pos[:, None, :] + circle_offsets(len(pos), r, 16)).reshape(-1, 2)
        pts = pts[np.all((pts > 0) & (pts < edge), axis=1)]
        live = np.sum(tree.query(pts)[0] > r - 1e-9)
        row.append(live * 2 * pi * r / 16 / edge**2)
    curves.append(row)
curves = np.array(curves)
L_cap = curves.mean(axis=0).max()
scatter = curves.max(axis=1).std()
assert abs(L_cap / L_peak - 1) < 0.10

# ---- current; P in C/m^2 is 0.01 P, v in m/s is 1000 v, L in 1/m is 1e6 L
def current_density(speed, length):              # A/cm^2
    return 2 * (0.01 * P) * (1e3 * speed) * (1e6 * length) * 1e-4


J_peak = current_density(v, L_peak)
I_peak = J_peak * edge**2 * 1e-8                 # A
charge = quad(lambda t: current_density(v, wall_length(v * t, N)), 0, 400)[0] * 1e-3
assert abs(charge / (2 * P) - 1) < 1e-6          # uC/cm^2

# ---- neglected effects, rough inputs
sigma, E_act, r_start = 0.1, 1.0, 0.020          # J/m^2, MV/cm, um
resistance, eps_r, heat_cap, E_break = 50.0, 200.0, 3.0, 1.0
E_field = voltage / (thickness * 1e-7) * 1e-6    # MV/cm
energy = 2 * (0.01 * P) * (E_field * 1e8)        # J/m^3
r_crit = sigma / energy * 1e6                    # um
# critical radius from the energy of a cylinder per unit height
barrier = minimize_scalar(lambda r: -(2 * pi * r * sigma * 1e6 - pi * r**2 * energy),
                          bounds=(1e-4, 0.1), method="bounded",
                          options={"xatol": 1e-10})  # r in um, energy scaled
assert abs(barrier.x / r_crit - 1) < 1e-4


def slowing(loss):                               # speed factor for a lost field share
    return np.exp(-(E_act / E_field) * (1 / (1 - loss) - 1))


t_drag = quad(lambda r: 1 / (v * slowing(r_crit / r)), r_start, r_peak)[0]
t_free = (r_peak - r_start) / v
drag = minimize_scalar(lambda r: -slowing(r_crit / r) * wall_length(r, N),
                       bounds=(r_start, 0.6), method="bounded")
J_drag = current_density(v, -drag.fun)
drop = I_peak * resistance
rc_time = resistance * epsilon_0 * eps_r * edge**2 * 1e-12 / (thickness * 1e-9) * 1e9
heating = energy * 1e-6 / heat_cap

print(f"coefficient sqrt(2 pi/e)                 {sqrt(2*pi/e):.4f}")
print(f"coefficient, simulated, N = {N:.0f}/um^2       {L_sim/sqrt(N):.3f}")
print(f"coefficient, simulated, N = {N_dense:.0f}/um^2      {coef_dense:.3f}")
print(f"switched fraction at peak, formula       {1-exp(-0.5):.4f}")
print(f"switched fraction at peak, simulated     {fraction_sim:.4f}")
print(f"dc/dr at peak, from random points        {growth_peak:.3f} 1/um")
print("r (um), L formula (1/um), L simulated (1/um)")
for r, m in zip(radii, measured):
    print(f"  {r:.2f}   {wall_length(r, N):.3f}   {m:.3f}")
print(f"squares: coefficient, formula            {L_square/sqrt(N):.4f}")
print(f"squares: coefficient, simulated          {L_square_sim/sqrt(N):.3f}")
print(f"walls that stay: final coefficient       {coef_cells:.3f}")
print(f"input nucleus density N                  {N:.1f} 1/um^2")
print(f"input wall speed v                       {v*1e3:.1f} nm/ns")
print(f"input polarization P                     {P:.0f} uC/cm^2")
print(f"input thickness, voltage                 {thickness:.0f} nm, {voltage:.1f} V")
print(f"input electrode edge                     {edge:.1f} um")
print(f"field E                                  {E_field:.2f} MV/cm")
print(f"radius at peak                           {r_peak*1e3:.1f} nm")
print(f"time of peak                             {t_peak:.1f} ns")
print(f"maximum wall length per area             {L_peak:.3f} 1/um")
print(f"the same in other units                  {L_peak*1e4:.3e} 1/cm")
print(f"wall length in the electrode             {L_peak*edge**2:.1f} um")
print(f"peak current density                     {J_peak:.0f} A/cm^2")
print(f"peak current                             {I_peak*1e3:.3f} mA")
print(f"integrated switching charge              {charge:.2f} uC/cm^2")
print(f"small capacitors: peak mean length       {L_cap:.3f} 1/um")
print(f"small capacitors: scatter of maxima      {scatter:.3f} 1/um")
print(f"delay {tau_short:.0f} ns: peak length, time         {L_short:.3f} 1/um, {t_short:.1f} ns")
print(f"delay {tau_long:.0f} ns: peak length, time         {L_long:.3f} 1/um, {t_long:.1f} ns")
print(f"delay {tau_long:.0f} ns: simulated length          {L_long_sim:.3f} 1/um")
print(f"rough wall energy, activation field      {sigma:.1f} J/m^2, {E_act:.1f} MV/cm")
print(f"critical radius r_c                      {r_crit*1e3:.2f} nm")
print(f"r_c / radius at peak                     {100*r_crit/r_peak:.1f} %")
print(f"speed lost to wall tension at peak       {100*(1-slowing(r_crit/r_peak)):.1f} %")
print(f"growth from {r_start*1e3:.0f} nm to peak, no tension   {t_free:.1f} ns")
print(f"growth from {r_start*1e3:.0f} nm to peak, tension      {t_drag:.1f} ns")
print(f"current peak with tension: density       {J_drag:.0f} A/cm^2")
print(f"current peak with tension: radius        {drag.x*1e3:.1f} nm")
print(f"voltage lost in {resistance:.0f} ohm                   {drop*1e3:.1f} mV")
print(f"speed lost to that voltage               {100*(1-slowing(drop/voltage)):.1f} %")
print(f"charging time (permittivity {eps_r:.0f})         {rc_time:.3f} ns")
print(f"rough heating ({heat_cap:.0f} J/(cm^3 K))            {heating:.1f} K")
print(f"field / rough breakdown field {E_break:.0f} MV/cm    {E_field/E_break:.2f}")
print("checks complete")
```

It prints:

```
coefficient sqrt(2 pi/e)                 1.5203
coefficient, simulated, N = 4/um^2       1.514
coefficient, simulated, N = 25/um^2      1.512
switched fraction at peak, formula       0.3935
switched fraction at peak, simulated     0.3921
dc/dr at peak, from random points        3.035 1/um
r (um), L formula (1/um), L simulated (1/um)
  0.05   1.218   1.212
  0.10   2.216   2.205
  0.15   2.841   2.823
  0.20   3.041   3.030
  0.25   2.865   2.873
  0.30   2.433   2.440
  0.35   1.887   1.899
  0.40   1.346   1.360
squares: coefficient, formula            1.7155
squares: coefficient, simulated          1.708
walls that stay: final coefficient       1.993
input nucleus density N                  4.0 1/um^2
input wall speed v                       5.0 nm/ns
input polarization P                     60 uC/cm^2
input thickness, voltage                 100 nm, 2.0 V
input electrode edge                     5.0 um
field E                                  0.20 MV/cm
radius at peak                           199.5 nm
time of peak                             39.9 ns
maximum wall length per area             3.041 1/um
the same in other units                  3.041e+04 1/cm
wall length in the electrode             76.0 um
peak current density                     1824 A/cm^2
peak current                             0.456 mA
integrated switching charge              120.00 uC/cm^2
small capacitors: peak mean length       2.934 1/um
small capacitors: scatter of maxima      0.183 1/um
delay 10 ns: peak length, time         2.953 1/um, 49.7 ns
delay 40 ns: peak length, time         2.522 1/um, 69.1 ns
delay 40 ns: simulated length          2.527 1/um
rough wall energy, activation field      0.1 J/m^2, 1.0 MV/cm
critical radius r_c                      4.17 nm
r_c / radius at peak                     2.1 %
speed lost to wall tension at peak       10.1 %
growth from 20 nm to peak, no tension   35.9 ns
growth from 20 nm to peak, tension      49.6 ns
current peak with tension: density       1644 A/cm^2
current peak with tension: radius        209.5 nm
voltage lost in 50 ohm                   22.8 mV
speed lost to that voltage               5.6 %
charging time (permittivity 200)         0.022 ns
rough heating (3 J/(cm^3 K))            8.0 K
field / rough breakdown field 1 MV/cm    0.20
checks complete
```
